**Monte Carlo test of the linear-cascade sputter yield**

The program tests Y = 3F_D(0)/(4π²NC₀U), where Y is the number of atoms removed per ion, F_D(0) the recoil energy deposited per depth at the surface, N the number density, U the planar surface barrier and C₀ the constant of the cross section C₀dT/T. It follows single collisions between equal masses without using the asymptotic solution, and it asserts agreement with the derived prefactor, momentum term, mean depth of the energy source in an infinite medium and median emitted energy. The simulated prefactor is 0.07596 with a standard error of 0.00020, against 0.07599 from the formula. The dependence on U is asserted for two collision laws: the simulated yield falls as U to the power −1.00 for m = 0 and −0.62 for m = 0.2. Quadrature separately checks the collision kernels at selected points. A further assertion is that the yield drops when atoms can leave through the surface; for a uniform isotropic source of energy 40U it falls to about 0.92 of the formula, and at higher source energies it falls further. For the round parameters of the worked example the formula gives 4.22 atoms per ion.

## Numerical check

```python
"""
Result under test: the linear-cascade sputter yield
    Y = 3 F_D(0) / (4 pi^2 N C0 U)
F_D(0): recoil energy deposited per depth at the surface, N: number density,
U: planar surface barrier, C0: constant of the cross section C0 dT/T.
More generally d(sigma) = C_m E^(-m) T^(-1-m) dT, 0 < T < E, equal masses.
The simulation uses U = 1 and N C_m = 1. Its direction cosine mu is
measured from the outward surface normal and height grows outward.
It follows single collisions and does not use the asymptotic solution.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import digamma, eval_legendre, gamma

rng = np.random.default_rng(20417)
SOFT = 0.01  # transfers below SOFT*U enter only through their mean loss


def free_path(energy, m):
    if m == 0:
        rate = np.log(energy / SOFT)
    else:
        rate = energy**(-m) * (SOFT**(-m) - energy**(-m)) / m
    return rng.exponential(size=energy.size) / rate


def collide(energy, mu, path, m):
    """Energies and direction cosines of both atoms after one collision."""
    energy = energy - path * energy**(-m) * SOFT**(1 - m) / (1 - m)
    u = rng.random(energy.size)
    if m == 0:
        transfer = SOFT * (energy / SOFT)**u
    else:
        low, high = SOFT**(-m), energy**(-m)
        transfer = (low - u * (low - high))**(-1 / m)
    transfer = np.minimum(transfer, energy)
    t = transfer / energy
    side = np.sqrt(np.maximum(1 - mu**2, 0))
    side = side * np.cos(2 * np.pi * rng.random(energy.size))
    mu_scattered = mu * np.sqrt(1 - t) + side * np.sqrt(t)
    mu_recoil = mu * np.sqrt(t) - side * np.sqrt(1 - t)
    return (np.concatenate((energy - transfer, transfer)),
            np.clip(np.concatenate((mu_scattered, mu_recoil)), -1, 1))


def bulk_cascades(start, count, m):
    """Outward flux scores per cascade for barriers 1 and 4, and the
    barrier-1 score weighted with height above the source."""
    mu_start = (2 * np.arange(count) + 1) / count - 1
    energy, mu = np.full(count, float(start)), mu_start.copy()
    height, source = np.zeros(count), np.arange(count)
    score1, score4, moment = np.zeros((3, count))
    while energy.size:
        path = free_path(energy, m)
        normal_energy = energy * mu**2
        flux = path * np.maximum(mu, 0)
        passed = flux * (normal_energy > 1)
        middle = height + mu * path / 2
        score1 += np.bincount(source, passed, count)
        score4 += np.bincount(source, flux * (normal_energy > 4), count)
        moment += np.bincount(source, passed * middle, count)
        height = height + mu * path
        energy, mu = collide(energy, mu, path, m)
        keep = energy > 1
        energy, mu = energy[keep], mu[keep]
        height = np.concatenate((height, height))[keep]
        source = np.concatenate((source, source))[keep]
    return mu_start, score1, score4, moment


def surface_cascades(start, count, thickness, atoms_leave):
    """Uniform isotropic source below a wall. Returns the reduced yield and
    the inside energies of all crossings that pass the barrier."""
    energy = np.full(count, float(start))
    mu = rng.uniform(-1, 1, count)
    height = -thickness * (np.arange(count) + 0.5) / count
    crossings = []
    while energy.size:
        path = free_path(energy, 0)
        height = height + mu * path
        outside = height > 0
        passed = outside & (energy * mu**2 > 1)
        crossings.append(energy[passed])
        mu = np.where(outside, -mu, mu)
        height = -np.abs(height)
        if atoms_leave:
            stay = ~passed
            energy, mu = energy[stay], mu[stay]
            height, path = height[stay], path[stay]
        energy, mu = collide(energy, mu, path, 0)
        keep = energy > 1
        energy, mu = energy[keep], mu[keep]
        height = np.concatenate((height, height))[keep]
    crossings = np.concatenate(crossings)
    return crossings.size * thickness / (count * start), crossings


def kernel(s, order):
    """Collision kernel of one Legendre order for C0 dT/T, by quadrature."""
    def integrand(t):
        scattered = (1 - t)**s * eval_legendre(order, np.sqrt(1 - t))
        recoil = t**s * eval_legendre(order, np.sqrt(t))
        return (1 - scattered - recoil) / t
    return quad(integrand, 0, 1, limit=200)[0]


# Kernels and their consequences
for order in (0, 1):
    for s in (0.8, 1.3, 2.0):
        formula = digamma(s + order / 2) - digamma(1)
        assert abs(kernel(s, order) - formula) < 1e-5
higher_minimum = min(kernel(s, order) for order in range(2, 9)
                     for s in np.linspace(0.5, 2, 7))
assert higher_minimum > 0
step = 1e-3
slope = (kernel(1 + step, 0) - kernel(1 - step, 0)) / (2 * step)
assert abs(slope - np.pi**2 / 6) < 1e-4

m_test = 0.2
gamma_m = m_test / (digamma(1) - digamma(1 - m_test))
slope_m = quad(lambda t: t**(-1 - m_test)
               * (-(1 - t) * np.log1p(-t) - t * np.log(t)), 0, 1,
               limit=200)[0]
assert abs(slope_m * gamma_m * (1 - m_test) - 1) < 1e-5

# Cascades in the infinite medium, m = 0
start, count = 300, 9000
mu_start, score1, score4, moment = bulk_cascades(start, count, 0)
coefficient = 3 / (4 * np.pi**2)
simulated = score1.mean() / start
error = score1.std() / np.sqrt(count) / start
assert abs(simulated / coefficient - 1) < 0.025
exponent0 = np.log(score1.mean() / score4.mean()) / np.log(4)
assert abs(exponent0 - 1) < 0.03

# Momentum term; the constant is the next term of the Mellin inversion
momentum_sim = 3 * np.mean(mu_start * score1)
momentum_formula = (4.5 / np.pi**2 * np.sqrt(start)
                    - 1 / (4 * np.log(2)))
assert abs(momentum_sim / momentum_formula - 1) < 0.10

# Mean depth of the energy source in the infinite medium, with its
# leading finite-energy term
depth_limit = 2 / (5 * (1 - np.log(2)))
depth_finite = depth_limit - 1 / (np.log(2) * np.sqrt(start))
depth_sim = moment.mean() / score1.mean()
assert abs(depth_sim / depth_finite - 1) < 0.12

# Cascades for m = 0.2: the barrier exponent is no longer one
_, score1_m, score4_m, _ = bulk_cascades(start, 3000, m_test)
s_m = 2 * m_test
beta_m = gamma(-m_test) * gamma(s_m + 1) / gamma(s_m + 1 - m_test)
kernel_m = -1 / m_test - beta_m - 1 / (s_m - m_test)
coefficient_m = gamma_m / (8 * (1 - 2 * m_test))


def yield_m(barrier):
    return (coefficient_m * start * barrier**(2 * m_test - 1)
            + start**s_m / (4 * kernel_m))


assert abs(score1_m.mean() / yield_m(1) - 1) < 0.03
assert abs(score4_m.mean() / yield_m(4) - 1) < 0.04
exponent_m = np.log(score1_m.mean() / score4_m.mean()) / np.log(4)
exponent_m_formula = np.log(yield_m(1) / yield_m(4)) / np.log(4)
assert abs(exponent_m - exponent_m_formula) < 0.03

# Half-space: reflecting wall against a wall through which atoms leave
closed, energies = surface_cascades(40, 30000, 8.0, False)
opened, _ = surface_cascades(40, 30000, 8.0, True)
assert abs(closed / coefficient - 1) < 0.08
assert opened < closed
median_sim = np.median(energies - 1)
median_formula = 1 + np.sqrt(2)
assert abs(median_sim / median_formula - 1) < 0.08
vacuum_factor = opened / coefficient

# Worked example, round model parameters
density, c_zero, barrier, deposited = 0.05, 1.8, 4.0, 20.0
gradient, source_energy, mean_cosine = 0.2, 1000.0, -0.1
length = 1 / (density * c_zero)
prefactor = coefficient * length / barrier
sputter_yield = prefactor * deposited
origin_depth = depth_limit * length
gradient_part = origin_depth * gradient / deposited
momentum_part = 6 * mean_cosine * np.sqrt(barrier / source_energy)

print("SIMULATION (energies in U, lengths in 1/(N C_m))")
print(f"source energy, bulk runs: {start} U")
print(f"cascades, bulk run m=0: {count}")
print(f"soft-transfer limit: {SOFT} U")
print(f"kernel slope at s=1, quadrature: {slope:.5f}")
print(f"pi^2/6: {np.pi**2 / 6:.5f}")
print(f"yield coefficient 3/(4 pi^2): {coefficient:.5f}")
print(f"yield coefficient, simulated: {simulated:.5f}")
print(f"standard error of it: {error:.5f}")
print(f"barrier exponent m=0, simulated (Y ~ U^-p): p = {exponent0:.3f}")
print(f"Gamma_m for m={m_test}: {gamma_m:.4f}")
print(f"coefficient for m={m_test}, formula: {coefficient_m:.4f}")
print(f"score per cascade m={m_test}, formula: {yield_m(1):.2f}")
print(f"score per cascade m={m_test}, simulated: {score1_m.mean():.2f}")
print(f"barrier exponent m={m_test}, limit: p = {1 - 2 * m_test:.3f}")
print(f"barrier exponent m={m_test}, finite E: p = {exponent_m_formula:.3f}")
print(f"barrier exponent m={m_test}, simulated: p = {exponent_m:.3f}")
print(f"momentum term per cascade, formula: {momentum_formula:.2f}")
print(f"momentum term per cascade, simulated: {momentum_sim:.2f}")
print(f"smallest kernel, orders 2-8, s=0.5-2: {higher_minimum:.3f}")
print(f"mean source depth, high-energy limit: {depth_limit:.3f}")
print(f"mean source depth at {start} U, formula: {depth_finite:.3f}")
print(f"mean source depth at {start} U, simulated: {depth_sim:.3f}")
print(f"median emitted energy, formula: {median_formula:.3f} U")
print(f"median emitted energy, simulated: {median_sim:.3f} U")
print(f"coefficient, reflecting wall (source 40 U): {closed:.4f}")
print(f"coefficient, atoms leave (source 40 U): {opened:.4f}")
print(f"vacuum factor, atoms leave / formula: {vacuum_factor:.3f}")
print("WORKED EXAMPLE")
print(f"number density N: {density} 1/angstrom^3")
print(f"cross-section constant C0: {c_zero} angstrom^2")
print(f"surface barrier U: {barrier} eV")
print(f"deposited energy F_D(0): {deposited} eV/angstrom")
print(f"length 1/(N C0): {length:.2f} angstrom")
print(f"Lambda: {prefactor:.4f} angstrom/eV")
print(f"yield Y: {sputter_yield:.3f} atoms/ion")
print(f"yield at 2 F_D: {prefactor * 2 * deposited:.3f} atoms/ion")
print(f"yield at 2 U: {coefficient * length * deposited / (2 * barrier):.3f}"
      " atoms/ion")
print(f"median emitted energy: {median_formula * barrier:.2f} eV")
print(f"mean source depth d, infinite medium: {origin_depth:.2f} angstrom")
print(f"gradient F_D'(0): {gradient} eV/angstrom^2")
print(f"relative gradient correction: {100 * gradient_part:.1f} %")
print(f"source energy for momentum estimate: {source_energy:.0f} eV")
print(f"mean outward cosine: {mean_cosine}")
print(f"relative momentum correction, leading term: {100 * momentum_part:.1f} %")
print(f"yield with vacuum factor for forty-U sources: {sputter_yield * vacuum_factor:.2f}"
      " atoms/ion")
print("no test failed")
```

It prints:

```
SIMULATION (energies in U, lengths in 1/(N C_m))
source energy, bulk runs: 300 U
cascades, bulk run m=0: 9000
soft-transfer limit: 0.01 U
kernel slope at s=1, quadrature: 1.64494
pi^2/6: 1.64493
yield coefficient 3/(4 pi^2): 0.07599
yield coefficient, simulated: 0.07596
standard error of it: 0.00020
barrier exponent m=0, simulated (Y ~ U^-p): p = 1.001
Gamma_m for m=0.2: 0.5157
coefficient for m=0.2, formula: 0.1074
score per cascade m=0.2, formula: 31.67
score per cascade m=0.2, simulated: 31.60
barrier exponent m=0.2, limit: p = 0.600
barrier exponent m=0.2, finite E: p = 0.617
barrier exponent m=0.2, simulated: p = 0.622
momentum term per cascade, formula: 7.54
momentum term per cascade, simulated: 7.51
smallest kernel, orders 2-8, s=0.5-2: 1.491
mean source depth, high-energy limit: 1.304
mean source depth at 300 U, formula: 1.220
mean source depth at 300 U, simulated: 1.225
median emitted energy, formula: 2.414 U
median emitted energy, simulated: 2.358 U
coefficient, reflecting wall (source 40 U): 0.0749
coefficient, atoms leave (source 40 U): 0.0696
vacuum factor, atoms leave / formula: 0.916
WORKED EXAMPLE
number density N: 0.05 1/angstrom^3
cross-section constant C0: 1.8 angstrom^2
surface barrier U: 4.0 eV
deposited energy F_D(0): 20.0 eV/angstrom
length 1/(N C0): 11.11 angstrom
Lambda: 0.2111 angstrom/eV
yield Y: 4.222 atoms/ion
yield at 2 F_D: 8.443 atoms/ion
yield at 2 U: 2.111 atoms/ion
median emitted energy: 9.66 eV
mean source depth d, infinite medium: 14.48 angstrom
gradient F_D'(0): 0.2 eV/angstrom^2
relative gradient correction: 14.5 %
source energy for momentum estimate: 1000 eV
mean outward cosine: -0.1
relative momentum correction, leading term: -3.8 %
yield with vacuum factor for forty-U sources: 3.87 atoms/ion
no test failed
```
